# Signs of Kinetic and Exchange Energy for Two Overlapping Frozen Atoms: a program that tests the result

```python
"""
Result under test: for frozen densities nA, nB >= 0,
  dT  = CF * integral[(nA+nB)^(5/3) - nA^(5/3) - nB^(5/3)] >= 0
  dEx = -CX * integral[(nA+nB)^(4/3) - nA^(4/3) - nB^(4/3)] <= 0
CF, CX: Thomas-Fermi and Dirac constants (unpolarised electrons).
For spherical densities falling outward, dT falls and dEx rises with
the separation R. Example: two silicon atoms. Internal units: hartree, bohr.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import spherical_jn
from pyscf import gto, dft, scf
from pyscf.data import elements

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
CF = 0.3 * (3 * np.pi**2) ** (2 / 3)
CX = 0.75 * (3 / np.pi) ** (1 / 3)
P_KIN, P_EX = 5 / 3, 4 / 3


def excess(a, b, p):
    return (a + b) ** p - a**p - b**p


def two_centre_grid(R, reach, m=120):
    """Distances to both centres and volume weights, spheroidal coordinates."""
    x, w = np.polynomial.legendre.leggauss(m)
    mu_max = np.arccosh(1 + 2 * reach / R)
    mu = 0.5 * mu_max * (x + 1)
    theta = 0.5 * np.pi * (x + 1)
    M, TH = np.meshgrid(mu, theta, indexing="ij")
    W = np.outer(0.5 * mu_max * w, 0.5 * np.pi * w)
    rA = 0.5 * R * (np.cosh(M) + np.cos(TH))
    rB = 0.5 * R * (np.cosh(M) - np.cos(TH))
    vol = 2 * np.pi * (R / 2) ** 3 * (np.sinh(M) ** 2 + np.sin(TH) ** 2)
    vol = vol * np.sinh(M) * np.sin(TH) * W
    return rA.ravel(), rB.ravel(), vol.ravel()


def pair_excess(fA, fB, R, p, reach):
    rA, rB, w = two_centre_grid(R, reach)
    return np.sum(w * excess(fA(rA), fB(rB), p))


# --- constants from their definitions ---
K = 40
k1 = np.arange(-K, K + 1)
k_squared = (k1[:, None, None]**2 + k1[None, :, None]**2
             + k1[None, None, :]**2).ravel()
filled = k_squared[k_squared <= K * K]
box = (2 * np.pi) ** 3
n_box = 2 * filled.size / box
CF_sum = filled.sum() / box / n_box**P_KIN
assert abs(CF_sum / CF - 1) < 5e-3   # finite box: surface error of the sphere

kF = 1.3
n_gas = kF**3 / (3 * np.pi**2)


def hole_integrand(u):
    x = kF * u
    hole = -4.5 * n_gas * (spherical_jn(1, x) / x) ** 2
    return 0.5 * hole * 4 * np.pi * u


ex_hole = sum(quad(hole_integrand, max(a, 1e-8), a + 10)[0]
              for a in range(0, 300, 10))
CX_hole = -ex_hole / n_gas ** (1 / 3)
assert abs(CX_hole / CX - 1) < 1e-4  # integral is cut at u = 300

# --- superadditivity and its double-integral form ---
rng = np.random.default_rng(4)
a_s, b_s = 10 ** rng.uniform(-4, 3, (2, 5000))
for p in (P_KIN, P_EX):
    assert np.all(excess(a_s, b_s, p) > 0)
    layered = dblquad(lambda t, s: p * (p - 1) * (s + t) ** (p - 2),
                      0, 0.7, 0, 0.4)[0]
    assert abs(layered / excess(0.7, 0.4, p) - 1) < 1e-4
assert np.all(excess(a_s, b_s, 0.8) < 0)   # the sign flips for p < 1


# --- energy excess from the common volume of two balls ---
def lens(u, v, R):
    cap = np.pi * (u + v - R)**2 * (R*R + 2*R*(u + v) - 3*(u - v)**2) / (12*R)
    inside = 4 * np.pi / 3 * np.minimum(u, v) ** 3
    return np.where(R >= u + v, 0, np.where(R <= abs(u - v), inside, cap))


slope = (lens(1.2, 0.9, 1.5 + 1e-5) - lens(1.2, 0.9, 1.5 - 1e-5)) / 2e-5
plane = (1.5**2 + 1.2**2 - 0.9**2) / (2 * 1.5)
assert abs(slope + np.pi * (1.2**2 - plane**2)) < 1e-6


def hydrogen(r):
    return np.exp(-2 * r) / np.pi


xg, wg = np.polynomial.legendre.leggauss(500)
rad, wrad = 7 * (xg + 1), 7 * wg
U, V = np.meshgrid(rad, rad, indexing="ij")
level_weight = np.outer(wrad * 2 * hydrogen(rad), wrad * 2 * hydrogen(rad))
for p in (P_KIN, P_EX):
    by_balls = np.sum(level_weight * p * (p - 1) * lens(U, V, 1.5)
                      * (hydrogen(U) + hydrogen(V)) ** (p - 2))
    direct = pair_excess(hydrogen, hydrogen, 1.5, p, 20)
    assert abs(by_balls / direct - 1) < 2e-3   # kinks of the lens volume


# --- a hollow density breaks the monotonic fall, not the sign ---
def hollow(r):
    return r**4 * np.exp(-r * r)


def compact(r):
    return np.exp(-25 * r * r)


hollow_near = CF * pair_excess(hollow, compact, 0.05, P_KIN, 8)
hollow_far = CF * pair_excess(hollow, compact, 1.4, P_KIN, 8)
assert 0 < hollow_near < hollow_far

# --- kinetic against exchange at low density ---
n_cross = (CX * (2**P_EX - 2) / (CF * (2**P_KIN - 2))) ** 3
root = brentq(lambda n: CF * excess(n, n, P_KIN) - CX * excess(n, n, P_EX),
              1e-6, 1.0, xtol=1e-14)
assert abs(root / n_cross - 1) < 1e-6


def dilute(r):
    return np.exp(-r * r / 100) / (np.pi**1.5 * 1000)


dilute_T = CF * pair_excess(dilute, dilute, 10, P_KIN, 80)
dilute_X = -CX * pair_excess(dilute, dilute, 10, P_EX, 80)
assert dilute_T > 0 > dilute_T + dilute_X

# --- silicon atom: exchange-only local density, spherical, unpolarised ---
Z = 14
BASIS = "unc-ccpvdz"
atom = gto.M(atom="Si 0 0 0", basis=BASIS, unit="Bohr", verbose=0)
atom_ks = dft.RKS(atom)
atom_ks.xc = "slater,"


def spherical_occupation(mo_energy=None, mo_coeff=None):
    occ = np.zeros(len(mo_energy))
    order = np.argsort(mo_energy)
    occ[order[:6]] = 2           # 1s 2s 2p 3s
    occ[order[6:9]] = 2 / 3      # two electrons spread over 3p
    return occ


atom_ks.get_occ = spherical_occupation
E_atom = atom_ks.kernel()
assert atom_ks.converged
dm_atom = np.asarray(atom_ks.make_rdm1())


def density_at(points):
    ao = atom.eval_gto("GTOval_sph", points)
    return np.sum((ao @ dm_atom) * ao, axis=1)


def si_density(r, with_slope=False):
    pts = np.zeros((len(r), 3))
    pts[:, 2] = r
    ao = atom.eval_gto("GTOval_sph_deriv1", pts)
    half = ao[0] @ dm_atom
    n = np.maximum(np.sum(half * ao[0], axis=1), 0)
    return (n, 2 * np.sum(half * ao[3], axis=1)) if with_slope else n


r_test = np.linspace(0.01, 10, 800)
n_axis = si_density(r_test)
n_diag = density_at(np.outer(r_test, np.ones(3) / np.sqrt(3)))
assert np.max(abs(n_axis - n_diag) / (n_axis + 1e-6)) < 1e-3
assert np.all(np.diff(n_axis) < 0)   # falls outward, as the force claim needs

log_r = np.linspace(np.log(1e-6), np.log(25), 5000)
r_log = np.exp(log_r)
n_log = si_density(r_log)
charge_in = CubicSpline(log_r, 4*np.pi * r_log**3 * n_log).antiderivative()
shell_pot = CubicSpline(log_r, 4*np.pi * r_log**2 * n_log).antiderivative()
assert abs(charge_in(log_r[-1]) - Z) < 1e-5


def radial_integral(f):
    return float(CubicSpline(log_r, 4*np.pi * r_log**3 * f)
                 .integrate(log_r[0], log_r[-1]))


T_atom = CF * radial_integral(n_log**P_KIN)
X_atom = -CX * radial_integral(n_log**P_EX)
T_orbital = np.sum(dm_atom * atom.intor("int1e_kin"))
X_library = float(atom_ks.get_veff(atom, dm_atom).exc)
assert abs(X_atom / X_library - 1) < 1e-4

T_touch = CF * pair_excess(si_density, si_density, 1e-3, P_KIN, 25)
X_touch = -CX * pair_excess(si_density, si_density, 1e-3, P_EX, 25)
assert abs(T_touch / ((2**P_KIN - 2) * T_atom) - 1) < 5e-3
assert abs(X_touch / ((2**P_EX - 2) * X_atom) - 1) < 5e-3


def atom_potential(r):
    """Potential of nucleus plus electrons of one neutral atom."""
    lr = np.clip(np.log(r), log_r[0], log_r[-1])
    return (Z - charge_in(lr)) / r - (shell_pot(log_r[-1]) - shell_pot(lr))


def correlation_density(n):
    return n * dft.libxc.eval_xc(",vwn", n, spin=0, deriv=1)[0]


def gradient_density(n, slope_squared):
    return np.where(n > 1e-14, slope_squared / np.maximum(n, 1e-14), 0) / 72


def pair_energies(R):
    """Electrostatic, dT, dEx, gradient correction, correlation (hartree)."""
    rA, rB, w = two_centre_grid(R, 25)
    nA, gA = si_density(rA, True)
    nB, gB = si_density(rB, True)
    assert abs(np.sum(w * (nA + nB)) - 2 * Z) < 1e-4
    es = Z * float(atom_potential(R)) - np.sum(w * nB * atom_potential(rA))
    dT = CF * np.sum(w * excess(nA, nB, P_KIN))
    dX = -CX * np.sum(w * excess(nA, nB, P_EX))
    cosine = np.clip((rA**2 + rB**2 - R**2) / (2 * rA * rB), -1, 1)
    dG = np.sum(w * (gradient_density(nA + nB, gA**2 + gB**2 + 2*gA*gB*cosine)
                     - gradient_density(nA, gA**2)
                     - gradient_density(nB, gB**2)))
    dC = np.sum(w * (correlation_density(nA + nB) - correlation_density(nA)
                     - correlation_density(nB)))
    return np.array([es, dT, dX, dG, dC])


R_nm = [0.02, 0.05, 0.10, 0.15, 0.235]
table = np.array([pair_energies(R / BOHR_NM) for R in R_nm]) * HARTREE_EV
total = table[:, :3].sum(axis=1)
assert np.all(table[:, 1] > 0) and np.all(table[:, 2] < 0)
assert np.all(np.diff(table[:, 1]) < 0) and np.all(np.diff(table[:, 2]) > 0)
assert np.all(table[:, 3] < 0)   # the gradient term works against dT

step = 0.001
force = -(pair_energies((0.10 + step) / BOHR_NM)
          - pair_energies((0.10 - step) / BOHR_NM)) * HARTREE_EV / (2 * step)
assert force[1] > 0 > force[2]


# --- self-consistent pair, and analytic check of the electrostatics ---
def relaxed_pair(R):
    pair = gto.M(atom=[["Si", (0, 0, 0)], ["Si", (0, 0, R)]],
                 basis=BASIS, unit="Bohr", verbose=0)
    ks = dft.RKS(pair)
    ks.xc = "slater,"
    ks.grids.level = 2
    size = atom.nao_nr()
    dmA = np.zeros((2 * size, 2 * size))
    dmB = np.zeros_like(dmA)
    dmA[:size, :size] = dm_atom
    dmB[size:, size:] = dm_atom
    with pair.with_rinv_origin((0, 0, R)):
        attraction = -Z * np.sum(dmA * pair.intor("int1e_rinv"))
    repulsion = np.sum(dmA * ks.get_j(pair, dmB))
    electrostatic = Z * Z / R + 2 * attraction + repulsion
    ks = scf.addons.smearing_(ks, sigma=0.01, method="fermi")
    ks.conv_tol = 1e-6
    ks.max_cycle = 100
    ks.kernel(dm0=dmA + dmB)
    assert ks.converged
    return (ks.e_tot - 2 * E_atom) * HARTREE_EV, electrostatic * HARTREE_EV


relaxed = {}
for index in (2, 4):
    relaxed[index], es_analytic = relaxed_pair(R_nm[index] / BOHR_NM)
    assert abs(es_analytic - table[index, 0]) < 0.02
assert relaxed[2] > 0

mass = elements.MASSES[Z] * sc.atomic_mass / sc.m_e
speed = np.sqrt(2 * (2 * total[0] / HARTREE_EV) / mass)

print(f"CF = {CF:.5f}, from filled states {CF_sum:.5f} (atomic units)")
print(f"CX = {CX:.5f}, from exchange hole {CX_hole:.5f} (atomic units)")
print(f"1 hartree = {HARTREE_EV:.4f} eV; 1 bohr = {BOHR_NM:.6f} nm")
print(f"Coincident factors: kinetic {2**P_KIN-2:.4f}, exchange {2**P_EX-2:.4f}")
print(f"Equal-density crossover, each atom: {n_cross:.5f} bohr^-3")
print(f"Dilute pair (1 electron each, width 10, R 10 bohr):")
print(f"  dT {dilute_T*HARTREE_EV:.5f} eV, dEx {dilute_X*HARTREE_EV:.5f} eV")
print("Hollow r^4 exp(-r^2) with compact exp(-25 r^2), atomic units:")
print(f"  dT at R=0.05: {hollow_near:.5f}; at R=1.4: {hollow_far:.5f} hartree")
print(f"Si atom Thomas-Fermi kinetic energy: {T_atom*HARTREE_EV:.1f} eV")
print(f"Si atom orbital kinetic energy: {T_orbital*HARTREE_EV:.1f} eV")
print(f"Thomas-Fermi error for the atom: {100*(T_atom/T_orbital-1):.2f} %")
print(f"Si atom Dirac exchange energy: {X_atom*HARTREE_EV:.1f} eV")
print(f"Coincident limit dT: {(2**P_KIN-2)*T_atom*HARTREE_EV:.1f} eV")
print(f"Coincident limit dEx: {(2**P_EX-2)*X_atom*HARTREE_EV:.1f} eV")
print("Si-Si frozen pair; R in nm, energies in eV")
print("R      electrostatic         dT        dEx      total V")
for R, row, v in zip(R_nm, table, total):
    print(f"{R:.3f} {row[0]:13.3f} {row[1]:10.3f} {row[2]:10.3f} {v:12.3f}")
print("Neglected terms; R in nm, energies in eV")
print("R      gradient  correlation   head-on lab energy 2V")
for R, row, v in zip(R_nm, table, total):
    print(f"{R:.3f} {row[3]:9.3f} {row[4]:12.3f} {2*v:16.3f}")
print("Forces at R = 0.100 nm, positive = repulsive, eV/nm:")
print(f"  electrostatic {force[0]:.1f}, kinetic {force[1]:.1f}")
print(f"  exchange {force[2]:.1f}, total {force[:3].sum():.1f}")
for index in (2, 4):
    print(f"Self-consistent pair at {R_nm[index]:.3f} nm: {relaxed[index]:.2f} eV")
    print(f"  frozen minus self-consistent: {total[index]-relaxed[index]:.2f} eV")
print(f"Ion speed for 2V at 0.020 nm: {speed:.3f} Bohr velocities")
print("no test failed")
```

Running it gives:

```
CF = 2.87123, from filled states 2.87123 (atomic units)
CX = 0.73856, from exchange hole 0.73855 (atomic units)
1 hartree = 27.2114 eV; 1 bohr = 0.052918 nm
Coincident factors: kinetic 1.1748, exchange 0.5198
Equal-density crossover, each atom: 0.00147 bohr^-3
Dilute pair (1 electron each, width 10, R 10 bohr):
  dT 0.08680 eV, dEx -0.25777 eV
Hollow r^4 exp(-r^2) with compact exp(-25 r^2), atomic units:
  dT at R=0.05: 0.00257; at R=1.4: 0.10696 hartree
Si atom Thomas-Fermi kinetic energy: 7219.4 eV
Si atom orbital kinetic energy: 7814.1 eV
Thomas-Fermi error for the atom: -7.61 %
Si atom Dirac exchange energy: -502.8 eV
Coincident limit dT: 8481.3 eV
Coincident limit dEx: -261.4 eV
Si-Si frozen pair; R in nm, energies in eV
R      electrostatic         dT        dEx      total V
0.020      2387.562   2196.798   -132.655     4451.706
0.050       152.404    419.808    -44.724      527.488
0.100        -4.377     80.656    -15.674       60.605
0.150       -13.629     32.804     -8.265       10.910
0.235        -3.393      6.369     -2.502        0.474
Neglected terms; R in nm, energies in eV
R      gradient  correlation   head-on lab energy 2V
0.020   -73.950       -3.323         8903.411
0.050   -28.488       -1.874         1054.975
0.100    -6.372       -1.038          121.209
0.150    -2.755       -0.654           21.820
0.235    -0.883       -0.260            0.948
Forces at R = 0.100 nm, positive = repulsive, eV/nm:
  electrostatic 881.3, kinetic 1400.4
  exchange -196.2, total 2085.6
Self-consistent pair at 0.100 nm: 54.03 eV
  frozen minus self-consistent: 6.58 eV
Self-consistent pair at 0.235 nm: -4.43 eV
  frozen minus self-consistent: 4.90 eV
Ion speed for 2V at 0.020 nm: 0.113 Bohr velocities
no test failed
```
